Dear Clara,

A shallow well in a two-dimensional layer binds a carrier much more strongly when the band minimum is a ring in momentum space than when it is a point. Here is the full argument, followed by numbers for a model Gaussian well.

\textbf{Premises.} The band is scalar (no spinor structure) and isotropic,
\begin{equation}
\varepsilon(k)=\frac{\hbar^2(k-k_0)^2}{2m},\qquad k=|\mathbf k|,\quad k_0>0,\quad m>0 ,
\label{band}
\end{equation}
with energies measured from the ring minimum. The potential is central, $V(r)=\lambda v(r)$ with $\lambda>0$. The function $v$ is smooth in the plane and, with all its derivatives, falls off faster than any power of $r$. ``Weak'' means $\lambda\to0$ at fixed $v$. The Fourier convention is
\begin{equation}
\tilde V(q)=\int d^2r\,V(r)\,e^{-i\mathbf q\cdot\mathbf r},
\end{equation}
and $\tilde V$ is then also smooth and rapidly decaying.

\textbf{Step 1: separate the channels.} For a bound state at energy $-E_b<0$, the Schr\"odinger equation in momentum space is
\begin{equation}
[\varepsilon(k)+E_b]\,\psi(\mathbf k)=-\int\frac{d^2k'}{(2\pi)^2}\,\tilde V(|\mathbf k-\mathbf k'|)\,\psi(\mathbf k').
\end{equation}
The kernel depends on the two directions through their difference $\phi$ and is even in it. Hence $\psi(\mathbf k)=\psi_l(k)e^{il\varphi}$, with $\varphi$ the direction of $\mathbf k$ and $l$ an integer, separates the equation. Define
\begin{equation}
V_l(k,k')=\int_0^{2\pi}\frac{d\phi}{2\pi}\,\tilde V\!\left(\sqrt{k^2+k'^2-2kk'\cos\phi}\right)\cos l\phi
\label{vlkk}
\end{equation}
and $F(k)=\int_0^\infty \frac{k'dk'}{2\pi}V_l(k,k')\psi_l(k')$. Then $\psi_l=-F/(\varepsilon+E_b)$, and inserting this into the definition of $F$ gives
\begin{equation}
F(k)=-\frac1{2\pi}\int_0^\infty dk'\,k'\,V_l(k,k')\,D(k')\,F(k').
\label{F}
\end{equation}
Here, with $E_b=\hbar^2\kappa^2/2m$ and $\kappa>0$,
\begin{equation}
D(k)=\frac{1}{\varepsilon(k)+E_b}=\frac{2m}{\hbar^2}\,\frac{1}{(k-k_0)^2+\kappa^2}.
\end{equation}

\textbf{Step 2: isolate the singular part.} As $\kappa\to0$, $D$ piles up at $k_0$. For a function $h(k)$ with two bounded derivatives on $[0,2k_0]$ and an integrable tail, write
\begin{equation}
\int_0^\infty h\,D\,dk=h(k_0)\,\frac{2m}{\hbar^2}\int_{-\infty}^{\infty}\frac{dp}{p^2+\kappa^2}+R[h]
=\frac{2\pi m}{\hbar^2\kappa}\,h(k_0)+R[h].
\label{split}
\end{equation}
The remainder $R[h]$ stays bounded as $\kappa\to0$. To see this, set $p=k-k_0$ and use $D\le 2m/(\hbar^2p^2)$ in three pieces:

(i) For $|p|<k_0$ the remainder contains $h(k_0+p)-h(k_0)$. Its linear term $p\,h'(k_0)$ integrates to zero because $D$ is even in $p$. What is left is at most $p^2\max|h''|/2$ in magnitude, so this piece is at most $(2m/\hbar^2)\,k_0\max|h''|$.

(ii) For $p>k_0$ the integral of $hD$ is at most $(2m/\hbar^2k_0^2)\int_{2k_0}^\infty|h|\,dk$ in magnitude.

(iii) The part of the first term of (\ref{split}) with $|p|>k_0$, which must be subtracted, is at most $(2m/\hbar^2)\,2|h(k_0)|/k_0$ in magnitude.

None of these bounds contains $\kappa$.

\textbf{Step 3: solve for the binding.} Apply (\ref{split}) to (\ref{F}) with $h(k')=k'V_l(k,k')F(k')$:
\begin{equation}
F(k)=-\frac{mk_0}{\hbar^2\kappa}\,V_l(k,k_0)F(k_0)-(BF)(k),\qquad (BF)(k)=\frac{1}{2\pi}R[h].
\label{B}
\end{equation}
Measure $F$ by the largest of the suprema of $|F|$, $|F'|$ and $|F''|$. These are finite for a bound state, because $F$ is a convolution of the square-integrable $\psi$ with a smooth, rapidly decaying function. The tail integral in (ii) is controlled by
\begin{equation}
\int_0^\infty k'\,|V_l(k,k')|\,dk'\le\frac1{2\pi}\int d^2q\,|\tilde V(q)| ,
\end{equation}
and derivatives with respect to $k$ merely replace $\tilde V$ by its derivatives. Since $\tilde V\propto\lambda$, the operator $B$ has norm at most $C\lambda$, with $C$ independent of $\kappa$. For $C\lambda<1$ the geometric series for $(1+B)^{-1}$ converges, and
\begin{equation}
F=-\frac{mk_0}{\hbar^2\kappa}\,F(k_0)\,(1+B)^{-1}V_l(\cdot,k_0).
\end{equation}
If $F(k_0)$ vanished, $F$ would vanish everywhere, so $F(k_0)\neq0$. Setting $k=k_0$ and dividing by $F(k_0)$ gives
\begin{equation}
\kappa=-\frac{mk_0}{\hbar^2}\left[V_l+\beta(\kappa)\right],\qquad |\beta(\kappa)|\le C'\lambda^2,
\label{kappa}
\end{equation}
where $V_l\equiv V_l(k_0,k_0)$. Two points on the ring separated by the angle $\phi$ differ by the wave number $q=2k_0|\sin(\phi/2)|$, so
\begin{equation}
V_l=\frac1{2\pi}\int_0^{2\pi}d\phi\;\tilde V\!\left(2k_0\left|\sin\frac{\phi}{2}\right|\right)\cos l\phi .
\label{vl}
\end{equation}

Now fix $l$ and let $\lambda$ be small enough that $|\beta|<|V_l|$, which is possible when $V_l\ne0$ because $V_l\propto\lambda$. If $V_l<0$, the right side of (\ref{kappa}) is positive, bounded and continuous in $\kappa$, while the left side runs from zero to infinity. A solution $\kappa>0$ therefore exists. The corresponding $\psi_l=-F/(\varepsilon+E_b)$ is normalisable, since $F$ is bounded and $\varepsilon$ grows as $k^2$. If $V_l>0$, the right side is negative and the channel has no state below the ring minimum. For $V_l<0$ the result is
\begin{equation}
E_b=\frac{\hbar^2\kappa^2}{2m}=\frac{m k_0^2V_l^2}{2\hbar^2}\,\left[1+O(\lambda)\right].
\label{result}
\end{equation}
Because $V_{-l}=V_l$, states with $l\neq0$ come in degenerate pairs.

\textbf{Step 4: compare with one dimension and with a point minimum.} A one-dimensional particle of mass $m$ in the well $-g\,\delta(x)$ obeys $1=g\int\frac{dp}{2\pi}\,\frac{2m/\hbar^2}{p^2+\kappa^2}=gm/(\hbar^2\kappa)$, so its binding energy is $mg^2/2\hbar^2$. Equation (\ref{result}) is this law with $g=k_0|V_l|$.

For a point minimum, $\varepsilon=\hbar^2k^2/2m$, take $l=0$ and $\tilde V(0)<0$. The singular integral now carries the factor $k$ of the area element. Up to any fixed wave number $\Lambda$ it is
\begin{equation}
\int_0^{\Lambda}\frac{k\,dk}{k^2+\kappa^2}=\frac12\ln\!\left(1+\frac{\Lambda^2}{\kappa^2}\right).
\end{equation}
The rest is bounded as before: below $\Lambda$ the smooth factor differs from its value at $k=0$ by at most a constant times $k$, and the tail converges. The condition for binding becomes
\begin{equation}
1=-\frac{m}{2\pi\hbar^2}\left[\tilde V(0)+O(\lambda^2)\right]\ln\!\left(1+\frac{\Lambda^2}{\kappa^2}\right),
\end{equation}
and therefore
\begin{equation}
\ln\frac{\hbar^2\Lambda^2/2m}{E_b}=\frac{2\pi\hbar^2}{m|\tilde V(0)|}+O(1).
\label{point}
\end{equation}
Binding at a point minimum is thus exponentially small in $1/\lambda$, whereas on the ring it falls as $\lambda^2$.

\textbf{Step 5: the Gaussian well.} Take $V(r)=-U e^{-r^2/2a^2}$ with $U>0$, so that $\tilde V(q)=-2\pi a^2U e^{-q^2a^2/2}$. On the ring $q^2=2k_0^2(1-\cos\phi)$. With $s=k_0^2a^2$ and $\int_0^{2\pi}\frac{d\phi}{2\pi}e^{s\cos\phi}\cos l\phi=I_l(s)$, the modified Bessel function, equation (\ref{vl}) gives
\begin{equation}
V_l=-2\pi a^2U\,e^{-s}I_l(s).
\label{gauss}
\end{equation}
The power series of $I_l(s)$ has positive terms for $s>0$, so $V_l<0$ for every $l$. Each channel therefore binds once $U$ is small enough for that channel.

\textbf{Numbers.} For a model semiconductor layer I assume $m=$ 0.5 $m_e$, $k_0=$ 1 nm$^{-1}$, $a=$ 1 nm and $U=$ 2 meV. The radius parameter $a$ then equals $1/k_0$, and the band energy at $k=0$ is $\hbar^2k_0^2/2m=$ 76.2 meV.

As a check I diagonalised the channel Hamiltonian on radial nodes $k_i$ with quadrature weights $w_i$, clustered around $k_0$ and covering zero to $5k_0$:
\begin{equation}
H_{ij}=\varepsilon(k_i)\,\delta_{ij}+\frac{\sqrt{k_iw_ik_jw_j}}{2\pi}\,V_l(k_i,k_j),
\end{equation}
\begin{equation}
V_l(k,k')=-2\pi a^2U\,e^{-(k^2+k'^2)a^2/2}\,I_l(kk'a^2).
\end{equation}
The last column is minus the lowest eigenvalue.

\begin{center}
\begin{tabular}{cccc}
$l$ & $|V_l|$ (meV\,nm$^2$) & $E_b$, leading term of (\ref{result}) ($\mu$eV) & $E_b$, matrix ($\mu$eV)\\
\hline
0 & 5.85 & 112 & 103\\
$\pm1$ & 2.61 & 22.4 & 21.5\\
$\pm2$ & 0.628 & 1.29 & 1.30
\end{tabular}
\end{center}

For $l=0$ the ratio of the matrix value to the leading term is 0.912. With $U$ divided by 50 it becomes 0.998, closer to one, as the correction $O(\lambda)$ requires.

For a point minimum with the same mass and the same well, the leading term on the right of (\ref{point}) is $\hbar^2/(ma^2U)=$ 76.2. The binding energy then carries the factor $e^{-X}$, with $X$ equal to that number, in place of the square of the well depth.

Yours,

Anton